# Electron escape from a charged monolayer through a triangular barrier: a numerical check

```python
"""
Result under test: an electron leaving a charged sheet through the triangular
barrier phi - e F z has the WKB probability exponent
    G = 4 sqrt(2 m) phi^(3/2) / (3 hbar e F),   escape probability ~ exp(-G).
phi: barrier height (eV); F: field beside the sheet (V/nm), so eF is in eV/nm;
n: excess electrons per area, with F = 2 pi n e in Gaussian units;
L: height of a periodic cell with uniform compensating background.
Working units are eV and nm; e2 is the Gaussian e^2 in eV nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

hbar2_over_m = sc.hbar**2 / sc.m_e / sc.e * 1e18       # eV nm^2
e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9           # eV nm
hbar_eVs = sc.hbar / sc.e                              # eV s
phi = 4.0
F = 0.905
lattice = 0.32
cell = 30.0
temperature = 300.0


def exponent(barrier, field):
    return 4 * np.sqrt(2 / hbar2_over_m) * barrier**1.5 / (3 * field)


def kappa(height):
    return np.sqrt(2 * max(height, 0.0) / hbar2_over_m)


def exponent_by_quadrature(barrier, field):
    return 2 * quad(lambda z: kappa(barrier - field * z),
                    0, barrier / field, epsabs=1e-10)[0]


# Sheet field: sum of Coulomb forces over rings, at two distances
n = F / (2 * np.pi * e2)                               # nm^-2
for height in (0.5, 3.0):
    ring_sum = quad(lambda r: 2 * np.pi * r * n * e2 * height
                    / (r * r + height * height)**1.5, 0, np.inf)[0]
    assert abs(ring_sum / F - 1) < 1e-6

# Exponent: quadrature of the decay constant against the closed form
G = exponent(phi, F)
z_turn = phi / F
for barrier, field in ((phi, F), (2.5, 1.7)):
    assert abs(exponent_by_quadrature(barrier, field)
               / exponent(barrier, field) - 1) < 1e-6
assert abs(G - 60) < 1

# The same exponent in Gaussian cgs units
e_esu = sc.e * sc.c * 10
F_cgs = F * 1e9 * 1e4 / sc.c
phi_erg = phi * sc.e * 1e7
G_cgs = (4 * np.sqrt(2 * sc.m_e * 1e3) * phi_erg**1.5
         / (3 * sc.hbar * 1e7 * e_esu * F_cgs))
assert abs(G_cgs / G - 1) < 1e-7

# Sensitivity to the barrier height, from differences of the quadrature
slope = 1.5 * G / phi
step = 0.01
difference = (exponent_by_quadrature(phi + step, F)
              - exponent_by_quadrature(phi - step, F)) / (2 * step)
assert abs(difference / slope - 1) < 1e-4


# Decay rate of a delta-well layer: complex resonance from Airy functions.
# The outgoing wave is Bi + i Ai; its logarithmic derivative D obeys
# D' = x - D^2, which supplies the Newton slope.
def resonance_width(barrier, field):
    mp.mp.dps = 70
    alpha = mp.cbrt(2 * mp.mpf(field) / mp.mpf(hbar2_over_m))
    x0 = alpha * mp.mpf(barrier) / mp.mpf(field)
    well_strength = mp.airybi(x0, derivative=1) / mp.airybi(x0)
    x = mp.mpc(x0)
    for _ in range(8):
        wave = mp.airybi(x) + 1j * mp.airyai(x)
        wave_slope = (mp.airybi(x, derivative=1)
                      + 1j * mp.airyai(x, derivative=1))
        D = wave_slope / wave
        x -= (D - well_strength) / (x - D * D)
    return float(2 * mp.im(x) * mp.mpf(field) / alpha)


width_ratios = []
for field in (F, 2 * F):
    wkb_width = 4 * phi * np.exp(-exponent(phi, field))
    ratio = resonance_width(phi, field) / wkb_width
    width_ratios.append(ratio)
    # WKB prefactor is the leading term of a series in 1/G
    assert abs(ratio - 1) < 2 / exponent(phi, field)
rate = 4 * phi / hbar_eVs * np.exp(-G)
lifetime_years = 1 / rate / sc.year

# Periodic charged cell: Fourier solution of Poisson's equation
orders = np.arange(1, 200001)
waves = 2 * np.pi * orders / cell
for z in (3.0, 8.0, 15.0):
    fourier = np.sum(8 * np.pi * e2 * n / (cell * waves**2)
                     * (np.cos(waves * z) - 1))
    assert abs(fourier + F * (z - z * z / cell)) < 1e-3


def cell_exponent(L):
    b = L / 2
    a = np.sqrt(b * b - phi * L / F)
    return (np.sqrt(2 * F / (L * hbar2_over_m))
            * (b * np.sqrt(b * b - a * a) - a * a * np.arccosh(b / a)))


G_cell = cell_exponent(cell)
z_cell = cell / 2 - np.sqrt(cell**2 / 4 - phi * cell / F)
G_cell_quad = 2 * quad(lambda z: kappa(phi - F * (z - z * z / cell)),
                       0, z_cell, epsabs=1e-10)[0]
assert abs(G_cell_quad / G_cell - 1) < 1e-6
assert abs(cell_exponent(3000.0) / G - 1) < 0.01

# Cell height at which a mid-cell vacuum state meets the layer's level
L_classical = 4 * phi / F


def zero_point(L):
    return 0.5 * np.sqrt(2 * F * hbar2_over_m / L)


L_quantum = brentq(lambda L: phi + zero_point(L) - F * L / 4, 10, 40)


def lowest_vacuum_state(L, points=4000):
    grid = np.linspace(0, L, points + 2)[1:-1]
    h = grid[1] - grid[0]
    diagonal = hbar2_over_m / h**2 + phi - F * (grid - grid**2 / L)
    off = np.full(points - 1, -hbar2_over_m / (2 * h**2))
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


assert abs(lowest_vacuum_state(L_quantum)) < 1e-4
assert lowest_vacuum_state(L_classical) > 0.01
assert lowest_vacuum_state(L_quantum + 1) < -0.1

# Image attraction of a perfectly conducting layer
root = np.sqrt(phi**2 - e2 * F)
z_in, z_out = (phi - root) / (2 * F), (phi + root) / (2 * F)


def image_barrier(z):
    return phi - F * z - e2 / (4 * z)


G_image = 2 * quad(lambda z: kappa(image_barrier(z)), z_in, z_out,
                   epsabs=1e-9, limit=200)[0]
theta = (np.arange(4000) + 0.5) * np.pi / 4000
z_theta = (z_in + z_out) / 2 - (z_out - z_in) / 2 * np.cos(theta)
heights = np.maximum(image_barrier(z_theta), 0)
G_image_check = 2 * np.sum(np.sqrt(2 * heights / hbar2_over_m)
                           * (z_out - z_in) / 2 * np.sin(theta)
                           ) * np.pi / 4000
assert abs(G_image / G_image_check - 1) < 1e-5
lowering = np.sqrt(e2 * F)
sampled_top = np.max(image_barrier(np.linspace(z_in, z_out, 200001)))
assert abs(sampled_top - (phi - lowering)) < 1e-6

# In-plane momentum of a state at the corner of a hexagonal zone
K = 4 * np.pi / (3 * lattice)
g1 = 2 * np.pi / lattice * np.array([1, -1 / np.sqrt(3)])
g2 = 2 * np.pi / lattice * np.array([0, 2 / np.sqrt(3)])
corner = np.array([K, 0.0])
shortest = min(np.linalg.norm(corner + i * g1 + j * g2)
               for i in range(-4, 5) for j in range(-4, 5))
assert abs(shortest / K - 1) < 1e-10
K_energy = hbar2_over_m * K**2 / 2
G_corner = exponent(phi + K_energy, F)
G_corner_quad = 2 * quad(
    lambda z: np.sqrt(max(2 * (phi - F * z) / hbar2_over_m + K**2, 0)),
    0, (phi + K_energy) / F, epsabs=1e-9)[0]
assert abs(G_corner_quad / G_corner - 1) < 1e-6

kT = sc.k * temperature / sc.e

print(f"barrier height phi: {phi:.2f} eV")
print(f"field F: {F:.3f} V/nm = {F * 10:.2f} MV/cm")
print(f"hbar^2/m: {hbar2_over_m:.6f} eV nm^2")
print(f"Gaussian e^2: {e2:.6f} eV nm")
print(f"sheet density n: {n:.5f} nm^-2 = {n * 1e14:.4e} cm^-2")
print(f"turning point: {z_turn:.3f} nm")
print(f"decay constant at the layer: {kappa(phi):.3f} nm^-1")
print(f"probability exponent G: {G:.3f}")
print(f"G by quadrature: {exponent_by_quadrature(phi, F):.3f}")
print(f"G in cgs units: {G_cgs:.3f}")
print(f"amplitude exponent G/2: {G / 2:.3f}")
print(f"exp(-G): {np.exp(-G):.3e}")
print(f"dG/dphi: {slope:.2f} per eV")
print(f"change of G for 0.1 eV in phi (linear): {0.1 * slope:.2f}")
print(f"rate prefactor 4 phi/hbar: {4 * phi / hbar_eVs:.3e} s^-1")
print(f"delta-well escape rate: {rate:.3e} s^-1 per electron")
print(f"delta-well lifetime: {lifetime_years:.1f} years per electron")
print(f"initial loss from sheet: {rate * n * 1e14:.3e} cm^-2 s^-1")
print(f"Airy width / WKB width at F: {width_ratios[0]:.4f}")
print(f"Airy width / WKB width at 2F: {width_ratios[1]:.4f}")
print(f"cell height, floor meets level: {L_classical:.2f} nm")
print(f"cell height with zero-point energy: {L_quantum:.2f} nm")
print(f"zero-point energy there: {zero_point(L_quantum):.4f} eV")
print(f"example cell height: {cell:.1f} nm")
print(f"turning point in that cell: {z_cell:.3f} nm")
print(f"exponent in that cell: {G_cell:.2f}")
print(f"image lowering of barrier top: {lowering:.3f} eV")
print(f"exponent with full image force: {G_image:.2f}")
print(f"factor by which image force multiplies exp(-G): {np.exp(G - G_image):.3e}")
print(f"lattice constant (rough): {lattice:.2f} nm")
print(f"zone-corner wavevector K: {K:.2f} nm^-1")
print(f"in-plane energy hbar^2 K^2/2m: {K_energy:.2f} eV")
print(f"exponent at the zone corner: {G_corner:.1f}")
print(f"temperature: {temperature:.0f} K, kT: {kT:.5f} eV")
print(f"drop of G for phi lower by kT (linear): {kT * slope:.3f}")
print(f"over-barrier exponent phi/kT: {phi / kT:.1f}")
print(f"same with image lowering: {(phi - lowering) / kT:.1f}")
print("all assertions hold")
```

Output:

```
barrier height phi: 4.00 eV
field F: 0.905 V/nm = 9.05 MV/cm
hbar^2/m: 0.076200 eV nm^2
Gaussian e^2: 1.439965 eV nm
sheet density n: 0.10003 nm^-2 = 1.0003e+13 cm^-2
turning point: 4.420 nm
decay constant at the layer: 10.246 nm^-1
probability exponent G: 60.384
G by quadrature: 60.384
G in cgs units: 60.384
amplitude exponent G/2: 30.192
exp(-G): 5.967e-27
dG/dphi: 22.64 per eV
change of G for 0.1 eV in phi (linear): 2.26
rate prefactor 4 phi/hbar: 2.431e+16 s^-1
delta-well escape rate: 1.450e-10 s^-1 per electron
delta-well lifetime: 218.6 years per electron
initial loss from sheet: 1.451e+03 cm^-2 s^-1
Airy width / WKB width at F: 0.9841
Airy width / WKB width at 2F: 0.9675
cell height, floor meets level: 17.68 nm
cell height with zero-point energy: 17.87 nm
zero-point energy there: 0.0439 eV
example cell height: 30.0 nm
turning point in that cell: 5.387 nm
exponent in that cell: 70.27
image lowering of barrier top: 1.142 eV
exponent with full image force: 53.29
factor by which image force multiplies exp(-G): 1.209e+03
lattice constant (rough): 0.32 nm
zone-corner wavevector K: 13.09 nm^-1
in-plane energy hbar^2 K^2/2m: 6.53 eV
exponent at the zone corner: 257.8
temperature: 300 K, kT: 0.02585 eV
drop of G for phi lower by kT (linear): 0.585
over-barrier exponent phi/kT: 154.7
same with image lowering: 110.6
all assertions hold
```
